# A Straight Tauc Plot Need Not Give the Quasiparticle Gap: a numerical check

```python
"""Tauc fits to broadened Elliott absorption with a known quasiparticle gap.

Result under test: a straight plot of (alpha E)^2 can extrapolate below the gap.
For an isolated Gaussian exciton the steepest tangent meets zero at
gap - R - sqrt(2) sigma. Every least-squares line through the unbroadened Elliott
continuum meets zero at least about 21.6 R below the gap.
Symbols: R exciton binding energy, sigma Gaussian standard deviation,
x = (E - gap)/R, s = alpha E divided by its unbroadened value at the gap.
Energies are in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import curve_fit, minimize_scalar
from scipy.special import ndtr

# Rough room-temperature GaN values
GAP = 3.44
M_E, M_H, EPS_R = 0.20, 1.0, 9.5
SIGMA = 0.015
FAR_LO, FAR_HI = 3.55, 3.75
mu = M_E * M_H / (M_E + M_H)
rydberg_ev = const.value("Rydberg constant times hc in eV")
R = rydberg_ev * mu / EPS_R**2
radius_m = const.value("Bohr radius") * EPS_R / mu


def continuum(x):
    """Unbroadened Elliott continuum for x > 0."""
    return 1 / (-np.expm1(-2 * np.pi / np.sqrt(x)))


def elliott(energy, gap=GAP, binding=R, sigma=SIGMA, shape="gauss"):
    """Broadened bound and unbound Elliott absorption times energy."""
    t = np.asarray(energy, float) - gap
    if shape == "gauss":
        def pdf(v):
            return np.exp(-0.5 * (v / sigma)**2) / (sigma * np.sqrt(2 * np.pi))

        def cdf(v):
            return ndtr(v / sigma)
    else:
        # Hyperbolic secant with the same full width at half maximum
        w = sigma * np.sqrt(2 * np.log(2)) / np.arccosh(2)

        def pdf(v):
            return 1 / (np.pi * w * np.cosh(np.clip(v / w, -300, 300)))

        def cdf(v):
            return 2 / np.pi * np.arctan(np.exp(np.clip(v / w, -300, 300)))
    n_max = 30
    # Closely spaced high bound states are joined to the threshold plateau
    total = cdf(t + binding / (n_max + 0.5)**2)
    for n in range(1, n_max + 1):
        total = total + 2 * binding / n**3 * pdf(t + binding / n**2)
    v = np.linspace(-14, 14, 1121) * sigma
    x = (t[:, None] - v[None, :]) / binding
    z = 2 * np.pi / np.sqrt(np.maximum(x, 1e-12))
    excess = np.where(x > 0, 1 / np.expm1(np.minimum(z, 700)), 0)
    return total + excess @ pdf(v) * (v[1] - v[0])


def free_pairs(energy):
    """Same Gaussian broadening and scale, without Coulomb attraction."""
    t = np.asarray(energy, float) - GAP
    y = np.linspace(0, np.sqrt(max(t.max(), 0) + 14 * SIGMA), 2401)
    arg = (t[:, None] - y[None, :]**2) / SIGMA
    kernel = np.exp(-0.5 * arg**2) / (SIGMA * np.sqrt(2 * np.pi))
    integral = kernel @ (2 * y**2) * (y[1] - y[0])
    return integral / (2 * np.pi * np.sqrt(R))


def line_fit(energy, ordinate):
    """Return zero crossing, slope and R-squared of a least-squares line."""
    center = energy.mean()
    slope, offset = np.polyfit(energy - center, ordinate, 1)
    residual = ordinate - slope * (energy - center) - offset
    r2 = 1 - np.sum(residual**2) / np.sum((ordinate - ordinate.mean())**2)
    return center - offset / slope, slope, r2


def steepest_fit(func, sigma=SIGMA, width=1.2):
    """Fit the steepest window whose width is given in units of sigma."""
    energy = np.arange(GAP - R - 5 * sigma, GAP + R + 8 * sigma, sigma / 30)
    squared = func(energy)**2
    count = int(round(width * 30)) + 1
    best = None
    for i in range(len(energy) - count + 1):
        e = energy[i:i + count]
        result = line_fit(e, squared[i:i + count])
        if best is None or result[1] > best[1]:
            best = (*result, e[0], e[-1])
    return best


far_energy = np.linspace(FAR_LO, FAR_HI, 201)


def far_fit(func):
    return line_fit(far_energy, func(far_energy)**2)


def radial_spectrum(x_eval, width_x, attraction):
    """Broadened spectrum from radial eigenstates in a large sphere."""
    h, length = 0.02, 80.0
    r = np.arange(1, int(round(length / h))) * h
    values, vectors = eigh_tridiagonal(
        2 / h**2 - 2 * attraction / r, np.full(len(r) - 1, -1 / h**2),
        select="v", select_range=(-2, 20))
    # Near the origin u = u'(0) r (1 - attraction r)
    derivative = vectors[0] / np.sqrt(h) / (h * (1 - attraction * h))
    gauss = np.exp(-0.5 * ((x_eval[:, None] - values) / width_x)**2)
    gauss /= width_x * np.sqrt(2 * np.pi)
    return gauss @ (derivative**2 / 2)


# Elliott formula and free-pair formula against direct diagonalization
x_test = np.linspace(-2.5, 12, 80)
diff_elliott = np.max(np.abs(radial_spectrum(x_test, SIGMA / R, 1)
                             - elliott(GAP + R * x_test)))
diff_free = np.max(np.abs(radial_spectrum(x_test, SIGMA / R, 0)
                          - free_pairs(GAP + R * x_test)))
assert diff_elliott < 0.01
assert diff_free < 0.005


# Tangent shortfall against a finite-difference tangent
def shortfall(x):
    z = 2 * np.pi / np.sqrt(x)
    return x * (np.expm1(z) / z - 1)


for x in (1.0, 4.0, 10.0, 50.0):
    d = 1e-4 * x
    slope = (continuum(x + d)**2 - continuum(x - d)**2) / (2 * d)
    numeric = continuum(x)**2 / slope - x
    assert abs(numeric / shortfall(x) - 1) < 1e-5
x_big = 1e4
assert abs(shortfall(x_big) - np.pi * np.sqrt(x_big) - 2 * np.pi**2 / 3) < 0.2

minimum = minimize_scalar(shortfall, bounds=(1, 50), method="bounded",
                          options={"xatol": 1e-9})
x_min, d_min = minimum.x, minimum.fun
z_min = 2 * np.pi / np.sqrt(x_min)
assert abs(z_min * np.expm1(z_min) - 3 * (np.expm1(z_min) - z_min)) < 1e-5

# Bound for finite windows
rng = np.random.default_rng(7)
window_shortfalls = []
for _ in range(500):
    lo = rng.uniform(0.5, 40)
    x = np.linspace(lo, lo + rng.uniform(0.5, 40), 60)
    window_shortfalls.append(-line_fit(x, continuum(x)**2)[0])
assert min(window_shortfalls) >= d_min - 1e-6

# Isolated exciton: a narrow line in the full spectrum
narrow = 0.1 * R
narrow_fit = steepest_fit(lambda e: elliott(e, sigma=narrow), narrow, 0.2)
narrow_formula = GAP - R - np.sqrt(2) * narrow
assert abs(narrow_fit[0] - narrow_formula) < 0.02 * narrow

# Main fits and controls
edge = steepest_fit(elliott)
far = far_fit(elliott)
far_sharp = far_fit(lambda e: continuum((e - GAP) / R))
edge_free = steepest_fit(free_pairs)
far_free = far_fit(free_pairs)
assert edge[0] < GAP and edge[2] > 0.99
assert far[0] < GAP and far[2] > 0.99
assert abs(far[0] - far_sharp[0]) < 0.02
assert edge_free[0] > GAP
assert abs(far_free[0] - GAP) < 0.002

scan = []
for width in (0.005, 0.015, 0.030, 0.060):
    result = steepest_fit(lambda e: elliott(e, sigma=width), width)
    assert result[0] < GAP
    scan.append((width, result[0], result[2]))

peak_grid = np.linspace(GAP - 2 * R, GAP, 2001)
peak_index = np.argmax(elliott(peak_grid))
assert 0 < peak_index < len(peak_grid) - 1
peak = peak_grid[peak_index]

# Whole-curve fits: first noisy data, then data with another line shape
data_energy = np.linspace(3.34, 3.75, 206)


def fit_model(e, gap, binding, sigma, amplitude):
    return amplitude * elliott(e, gap, binding, sigma)


def recover(data):
    values, _ = curve_fit(
        fit_model, data_energy, data, p0=(3.42, 0.035, 0.020, 0.9),
        bounds=((3.3, 0.005, 0.004, 0.1), (3.6, 0.12, 0.08, 5)),
        x_scale=(0.01, 0.01, 0.01, 1.0))
    return values


noise = 0.01
noisy = elliott(data_energy) + noise * rng.normal(size=len(data_energy))
recovered = recover(noisy)
recovered_shape = recover(elliott(data_energy, shape="sech"))
assert abs(recovered[0] - GAP) < 0.005

# Three valence bands for light polarized perpendicular to the c axis
CRYSTAL, SPIN_ORBIT = 0.010, 0.017
so3 = SPIN_ORBIT / 3
levels, states = np.linalg.eigh(np.array(
    [[CRYSTAL - so3, np.sqrt(2) * so3], [np.sqrt(2) * so3, 0]]))
offsets = [0.0] + [CRYSTAL + so3 - levels[i] for i in (1, 0)]
weights = [0.5] + [0.5 * states[0, i]**2 for i in (1, 0)]


def three_bands(e):
    return sum(w * elliott(e - d) for w, d in zip(weights, offsets))


edge_three, far_three = steepest_fit(three_bands), far_fit(three_bands)


def sech_spectrum(e):
    return elliott(e, shape="sech")


edge_sech, far_sech = steepest_fit(sech_spectrum), far_fit(sech_spectrum)

# Index dispersion by a Kramers-Kronig integral on staggered grids
ALPHA_GAP_CM, INDEX_GAP = 1e5, 2.6
hbar_c_ev_cm = const.hbar * const.c / const.e * 100
kappa_gap = ALPHA_GAP_CM * hbar_c_ev_cm / (2 * GAP)
scale = 2 * INDEX_GAP * kappa_gap * GAP**2 / elliott(np.array([GAP]))[0]
step = 0.001
source = 3.2 + step * (np.arange(2800) + 0.5)
target = 3.2 + step * np.arange(701)
eps2_source = scale * elliott(source) / source**2
eps1 = 2 / np.pi * step * np.sum(
    source * eps2_source / (source**2 - target[:, None]**2), axis=1)
eps1 += INDEX_GAP**2 - np.interp(GAP, target, eps1)
eps2 = scale * elliott(target) / target**2
complex_index = np.sqrt(eps1 + 1j * eps2)
dispersive = CubicSpline(target, target**2 * complex_index.imag)
edge_index, far_index = steepest_fit(dispersive), far_fit(dispersive)


# Conduction-band nonparabolicity with the matrix element held constant
def nonparabolic(e):
    beta, ratio = (1 - M_E)**2 / GAP, M_E / M_H
    pair = e - GAP
    electron = (-(1 + ratio) + np.sqrt((1 + ratio)**2
                + 4 * ratio * beta * pair)) / (2 * ratio * beta)
    gamma = electron * (1 + beta * electron)
    derivative = 1 + 2 * beta * electron
    factor = np.sqrt(gamma * (1 + ratio) / pair)
    factor *= (1 + ratio) * derivative / (1 + ratio * derivative)
    return elliott(e) * factor


far_nonpar = far_fit(nonparabolic)
for result in (edge_three, far_three, edge_sech, far_sech,
               edge_index, far_index, far_nonpar):
    assert result[0] < GAP

TEMPERATURE, CARRIERS_CM3, EPS_HIGH = 300.0, 1e16, 5.3
debye_m = np.sqrt(EPS_R * const.epsilon_0 * const.k * TEMPERATURE
                  / (const.e**2 * CARRIERS_CM3 * 1e6))

print(f"known quasiparticle gap: {GAP:.3f} eV")
print(f"electron, hole, reduced mass: {M_E:.2f}, {M_H:.2f}, {mu:.4f} m0")
print(f"static relative permittivity: {EPS_R:.1f}")
print(f"exciton binding energy R: {1e3*R:.2f} meV")
print(f"exciton radius: {1e9*radius_m:.2f} nm")
print(f"Gaussian sigma: {1e3*SIGMA:.1f} meV; sigma/R: {SIGMA/R:.3f}")
print(f"largest difference, Elliott vs diagonalization: {diff_elliott:.1e}")
print(f"largest difference, free pairs vs diagonalization: {diff_free:.1e}")
print(f"least continuum shortfall: {d_min:.3f} R = {d_min*R:.4f} eV")
print(f"at x = {x_min:.3f}, z = {z_min:.4f}, E = {GAP+x_min*R:.4f} eV")
print(f"least shortfall in 500 random windows: {min(window_shortfalls):.3f} R")
print(f"narrow-line test sigma: {1e3*narrow:.3f} meV")
print(f"narrow-line intercept, numerical: {narrow_fit[0]:.5f} eV")
print(f"narrow-line intercept, formula: {narrow_formula:.5f} eV")
print(f"edge-fit window: {edge[3]:.4f} to {edge[4]:.4f} eV")
print(f"edge-fit intercept: {edge[0]:.4f} eV; R-squared: {edge[2]:.5f}")
print(f"edge-fit error: {1e3*(edge[0]-GAP):.1f} meV")
print(f"isolated-line estimate: {GAP-R-np.sqrt(2)*SIGMA:.4f} eV")
print(f"high-fit window: {FAR_LO:.2f} to {FAR_HI:.2f} eV")
print(f"high-fit intercept: {far[0]:.4f} eV; R-squared: {far[2]:.5f}")
print(f"high-fit error: {1e3*(far[0]-GAP):.1f} meV")
print(f"high-fit intercept without broadening: {far_sharp[0]:.4f} eV")
print(f"no attraction, steepest intercept: {edge_free[0]:.4f} eV")
print(f"no attraction, high-window intercept: {far_free[0]:.4f} eV")
for width, intercept, r2 in scan:
    print(f"sigma {1e3*width:.0f} meV: edge intercept {intercept:.4f} eV, "
          f"R-squared {r2:.5f}")
print(f"absorption-times-energy peak: {peak:.4f} eV")
print(f"peak plus R: {peak+R:.4f} eV")
print(f"noise in whole-curve test: {100*noise:.1f} % of threshold value")
print(f"whole-curve gap, noisy data: {recovered[0]:.4f} eV")
print(f"whole-curve R, noisy data: {1e3*recovered[1]:.2f} meV")
print(f"whole-curve gap, sech data: {recovered_shape[0]:.4f} eV")
print(f"crystal-field, spin-orbit inputs: {1e3*CRYSTAL:.0f}, "
      f"{1e3*SPIN_ORBIT:.0f} meV")
print("valence offsets: " + ", ".join(f"{1e3*d:.1f}" for d in offsets) + " meV")
print("polarization weights: " + ", ".join(f"{w:.3f}" for w in weights))
print(f"three bands, edge and high: {edge_three[0]:.4f}, {far_three[0]:.4f} eV")
print(f"sech shape, edge and high: {edge_sech[0]:.4f}, {far_sech[0]:.4f} eV")
print(f"index inputs at gap: alpha {ALPHA_GAP_CM:.1e} cm^-1, n {INDEX_GAP:.1f}")
print(f"index dispersion, edge and high: {edge_index[0]:.4f}, "
      f"{far_index[0]:.4f} eV")
print(f"nonparabolic band, high intercept: {far_nonpar[0]:.4f} eV")
print(f"temperature: {TEMPERATURE:.0f} K; carriers: {CARRIERS_CM3:.1e} cm^-3")
print(f"Debye length: {1e9*debye_m:.1f} nm; over radius: {debye_m/radius_m:.1f}")
print(f"high-frequency permittivity: {EPS_HIGH:.1f}")
print(f"R with that permittivity: {1e3*rydberg_ev*mu/EPS_HIGH**2:.1f} meV")
print("no test failed")
```

Output:

```
known quasiparticle gap: 3.440 eV
electron, hole, reduced mass: 0.20, 1.00, 0.1667 m0
static relative permittivity: 9.5
exciton binding energy R: 25.13 meV
exciton radius: 3.02 nm
Gaussian sigma: 15.0 meV; sigma/R: 0.597
largest difference, Elliott vs diagonalization: 5.0e-04
largest difference, free pairs vs diagonalization: 3.3e-04
least continuum shortfall: 21.589 R = 0.5424 eV
at x = 8.547, z = 2.1491, E = 3.6548 eV
least shortfall in 500 random windows: 21.599 R
narrow-line test sigma: 2.513 meV
narrow-line intercept, numerical: 3.41131 eV
narrow-line intercept, formula: 3.41132 eV
edge-fit window: 3.3964 to 3.4144 eV
edge-fit intercept: 3.3932 eV; R-squared: 0.99707
edge-fit error: -46.8 meV
isolated-line estimate: 3.3937 eV
high-fit window: 3.55 to 3.75 eV
high-fit intercept: 2.8917 eV; R-squared: 0.99997
high-fit error: -548.3 meV
high-fit intercept without broadening: 2.8924 eV
no attraction, steepest intercept: 3.4443 eV
no attraction, high-window intercept: 3.4406 eV
sigma 5 meV: edge intercept 3.4073 eV, R-squared 0.99595
sigma 15 meV: edge intercept 3.3932 eV, R-squared 0.99707
sigma 30 meV: edge intercept 3.3772 eV, R-squared 0.99838
sigma 60 meV: edge intercept 3.3548 eV, R-squared 0.99916
absorption-times-energy peak: 3.4183 eV
peak plus R: 3.4434 eV
noise in whole-curve test: 1.0 % of threshold value
whole-curve gap, noisy data: 3.4399 eV
whole-curve R, noisy data: 25.07 meV
whole-curve gap, sech data: 3.4378 eV
crystal-field, spin-orbit inputs: 10, 17 meV
valence offsets: 0.0, 5.2, 21.8 meV
polarization weights: 0.500, 0.315, 0.185
three bands, edge and high: 3.3960, 2.8962 eV
sech shape, edge and high: 3.3933, 2.8909 eV
index inputs at gap: alpha 1.0e+05 cm^-1, n 2.6
index dispersion, edge and high: 3.3939, 3.0279 eV
nonparabolic band, high intercept: 3.1270 eV
temperature: 300 K; carriers: 1.0e+16 cm^-3
Debye length: 36.8 nm; over radius: 12.2
high-frequency permittivity: 5.3
R with that permittivity: 80.7 meV
no test failed
```
